# How a Skewed Neighbour Distribution Shifts the Gaussian EXAFS Bond Length: verification in Python

```python
"""
Result under test: a skewed neighbour-distance density adds the EXAFS phase
-(4/3) C3 k^3, so a fit with a Gaussian density returns a shifted distance:
    shift = -(2/3) C3 <k^4>/<k^2>                      (energy origin fixed)
    shift = -(2/3) C3 (<k^4><k^-2>-<k^2>)/(<k^2><k^-2>-1)   (origin free)
k: photoelectron wavenumber (1/angstrom); Cn: cumulants of the density;
<...>: average weighted by the squared, k-weighted signal amplitude.
The shift is counted from the mean of the effective density
rho(r) exp(-2r/lambda)/r^2, where lambda is the electron mean free path.
"""
import itertools
import numpy as np
from scipy import constants, optimize, stats

# Rough typical values for the Cu-O shell of a disordered Cu2O film
R_MEAN, SIGMA, SKEW, MFP = 1.85, 0.09, 0.5, 8.0
SIGMA_ORDERED = 0.06
PHASE_SLOPE, PHASE_CONST = 0.8, 0.5      # scattering phase = const - slope*k
K_SCALE_O = 4.0                          # decay scale of model O amplitude
F_CU, VAR_CU = 0.5, 0.03                 # model Cu amplitude and variance
EV_A2 = constants.hbar**2 / (2*constants.m_e*constants.e) * 1e20

k = np.linspace(3.0, 12.0, 181)
r = np.linspace(R_MEAN - 8*SIGMA, R_MEAN + 12*SIGMA, 4001)
dr = r[1] - r[0]


def density(sigma, skew):
    """Gamma density of given mean, width and skewness; Gaussian at zero skew."""
    if skew == 0:
        return stats.norm.pdf(r, R_MEAN, sigma)
    shape, scale = 4/skew**2, sigma*abs(skew)/2
    x = (r - R_MEAN)*np.sign(skew)
    return stats.gamma.pdf(x, shape, loc=-shape*scale, scale=scale)


def effective(rho):
    return rho*(R_MEAN/r)**2*np.exp(-2*(r - R_MEAN)/MFP)


def cumulants(p):
    """First five cumulants from moments; index n holds Cn."""
    q = p/p.sum()
    mean = (q*r).sum()
    m2, m3, m4, m5 = [(q*(r - mean)**n).sum() for n in (2, 3, 4, 5)]
    return np.array([0, mean, m2, m3, m4 - 3*m2**2, m5 - 10*m2*m3])


def transform(p, kk):
    return np.exp(2j*np.outer(kk, r)) @ p*dr


def scatter_phase(kk):
    return PHASE_CONST - PHASE_SLOPE*kk


# Two O neighbours; overall amplitude at the mean distance
B = 2/(1 + (k/K_SCALE_O)**2)/(k*R_MEAN**2)*np.exp(-2*R_MEAN/MFP)


def signal(p):
    return B*transform(p, k)*np.exp(1j*scatter_phase(k))


def view_complex(d):
    return np.concatenate([d.real, d.imag])*np.tile(k**3, 2)


def view_real(d):
    return d.imag*k**3


def view_real_k1(d):
    return d.imag*k


# Fourier-range view: Hann window in k, apparent distances around the O peak
r_apparent = np.linspace(0.9, 1.9, 41)
hann = np.sin(np.pi*(k - k[0])/(k[-1] - k[0]))**2
fourier = np.exp(-2j*np.outer(r_apparent, k))*hann*k**3*(k[1] - k[0])


def view_fourier(d):
    t = fourier @ d.imag
    return np.concatenate([t.real, t.imag])


def fit(data, view, free_origin=False, free_c3=False):
    """Gaussian-density fit; optional energy origin and third cumulant."""
    def unpack(x):
        rest = list(x[3:])
        kappa = rest.pop(0) if free_origin else 0.0
        c3 = rest.pop(0) if free_c3 else 0.0
        return x[0], x[1], x[2], kappa, c3

    def residual(x):
        amp, dist, var, kappa, c3 = unpack(x)
        ks = np.sqrt(k**2 - kappa)
        phase = 2*ks*dist + scatter_phase(ks) - 4/3*c3*k**3
        return view(amp*B*np.exp(-2*var*k**2 + 1j*phase) - data)

    start = [1.0, R_MEAN, 0.007] + [0.0]*(free_origin + free_c3)
    res = optimize.least_squares(residual, start, jac='3-point',
                                 x_scale='jac', xtol=1e-12, ftol=1e-12,
                                 gtol=1e-12, max_nfev=300)
    assert res.success
    return unpack(res.x), res.jac


def weights_of(data):
    w = np.abs(data*k**3)**2
    return w/w.sum()


def closed_shifts(w, c3):
    m = {n: (w*k**float(n)).sum() for n in (-2, 2, 4)}
    det = m[2]*m[-2] - 1
    length = R_MEAN - PHASE_SLOPE/2
    fixed = -2/3*c3*m[4]/m[2]
    free = -2/3*c3*(m[4]*m[-2] - m[2])/det
    kappa = -4*c3/(3*length)*(m[4] - m[2]**2)/det
    return fixed, free, kappa, m[4]/m[2]


def near(value, reference, rel):
    return abs(value - reference) <= rel*abs(reference)


# --- cuprite geometry by enumeration ---
a_lat = 4*R_MEAN/np.sqrt(3)
cells = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
cu_sites = np.array([[1, 1, 1], [3, 3, 1], [3, 1, 3], [1, 3, 3]])/4
o_sites = np.array([[0, 0, 0], [2, 2, 2]])/4


def nearest(sites):
    pts = (sites[:, None, :] + cells[None, :, :]).reshape(-1, 3)
    d = np.linalg.norm(pts - cu_sites[0], axis=1)*a_lat
    d = d[d > 1e-9]
    return d.min(), int((d < d.min() + 1e-6).sum())


d_o, n_o = nearest(o_sites)
d_cu, n_cu = nearest(cu_sites)
assert n_o == 2 and n_cu == 12 and near(d_o, R_MEAN, 1e-9)

# --- cumulant series against direct quadrature ---
rho = density(SIGMA, SKEW)
C = cumulants(rho)
assert near(C[1], R_MEAN, 1e-6) and near(C[3], SKEW*SIGMA**3, 1e-4)
k_test = np.array([1.0, 4.0])
centred = transform(rho, k_test)*np.exp(-2j*k_test*C[1])
phase_test = np.angle(centred)
assert near(phase_test[0], -4/3*C[3], 0.003)
# the next cumulant of each parity limits the accuracy to a few percent
assert near(phase_test[1] + 4/3*C[3]*4**3, 4/15*C[5]*4**5, 0.05)
assert near(np.log(abs(centred[1])) + 2*C[2]*4**2, 2/3*C[4]*4**4, 0.05)

# --- mean of the effective density ---
p_eff = effective(rho)
E = cumulants(p_eff)
mean_shift = -2*C[2]*(1/R_MEAN + 1/MFP)
assert near(E[1] - R_MEAN, mean_shift, 0.06)  # second-order terms remain

# --- first-order error formulas against nonlinear fits, small skewness ---
rho_small = density(SIGMA, 0.05)
c_small = cumulants(rho_small)
s_small = signal(rho_small)
small_fixed, small_free, small_kappa, _ = closed_shifts(
    weights_of(s_small), c_small[3])
fit_small, _ = fit(s_small, view_complex)
fit_small_free, _ = fit(s_small, view_complex, free_origin=True)
assert near(fit_small[1] - c_small[1], small_fixed, 0.01)
assert near(fit_small_free[1] - c_small[1], small_free, 0.01)
assert near(fit_small_free[3], small_kappa, 0.02)

# --- worked example: real signal of the disordered film ---
data = signal(p_eff)
w = weights_of(data)
pred_fixed, pred_free, pred_kappa, k2_eff = closed_shifts(w, E[3])
exact_phase = np.angle(transform(p_eff, k)*np.exp(-2j*k*E[1]))
proj_fixed = (w*k*exact_phase).sum()/(2*(w*k*k).sum())
basis = np.column_stack([k, 1/k])*np.sqrt(w)[:, None]
proj_free = np.linalg.lstsq(basis, exact_phase*np.sqrt(w), rcond=None)[0][0]/2

gauss, jac_gauss = fit(data, view_real)
gauss_free, jac_free = fit(data, view_real, free_origin=True)
gauss_k1, _ = fit(data, view_real_k1)
third, jac_third = fit(data, view_real, free_c3=True)
third_free, jac_third_free = fit(data, view_real, True, True)
err_fixed, err_free = gauss[1] - E[1], gauss_free[1] - E[1]
err_k1 = gauss_k1[1] - E[1]
# finite number of oscillations and finite phase errors set these tolerances
assert near(err_fixed, proj_fixed, 0.08)
assert near(err_free, proj_free, 0.12)
# the closed forms also omit the fifth and higher odd cumulants
assert near(pred_fixed, err_fixed, 0.25)
assert near(pred_free, err_free, 0.25)
assert abs(err_k1) < abs(err_fixed) < abs(err_free)
assert abs(third[1] - E[1]) < 0.3*abs(err_fixed)
recovered = third[1] + 2*third[2]*(1/third[1] + 1/MFP)

# --- cause: reversed skewness reverses the error, symmetry removes it ---
p_rev = effective(density(SIGMA, -SKEW))
rev, _ = fit(signal(p_rev), view_real)
err_rev = rev[1] - cumulants(p_rev)[1]
assert err_rev > 0 > err_fixed
p_ord = effective(density(SIGMA_ORDERED, 0))
E_ord = cumulants(p_ord)
ordered, _ = fit(signal(p_ord), view_real)
assert abs(ordered[1] - E_ord[1]) < 5e-4

# --- sizes of neglected effects ---
cu_shell = (n_cu*F_CU/(k*d_cu**2)*np.exp(-2*d_cu/MFP - 2*VAR_CU*k**2)
            * np.exp(1j*(2*k*d_cu + scatter_phase(k))))
alone, _ = fit(data, view_fourier)
with_cu, _ = fit(data + cu_shell, view_fourier)
leak = with_cu[1] - alone[1]
mfp_spread = 2*C[2]*(1/5.0 - 1/12.0)
noise = 0.02*np.max(np.abs(k**3*data))


def distance_error(jac):
    return noise*np.sqrt(np.linalg.inv(jac.T @ jac)[1, 1])


def show(label, value, unit, form='.4f'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("True mean Cu-O distance", R_MEAN, "A")
show("Standard deviation, disordered film", SIGMA, "A")
show("Skewness, disordered film", SKEW, "", '.2f')
show("Mean free path", MFP, "A", '.1f')
print(f"k range: {k[0]:.0f} to {k[-1]:.0f} 1/A, step {k[1]-k[0]:.2f} 1/A")
show("Scattering-phase slope", -PHASE_SLOPE, "A", '.1f')
show("Model O amplitude 1/(1+(k/q)^2) A, q", K_SCALE_O, "1/A", '.1f')
print(f"Neighbours: {n_o} O at {d_o:.3f} A, {n_cu} Cu at {d_cu:.3f} A")
show("C2 of density", C[2], "A^2", '.5f')
show("C3 of density", C[3], "A^3", '.3e')
show("C4 of density", C[4], "A^4", '.3e')
show("C5 of density", C[5], "A^5", '.3e')
show("Series parameter k*sigma*skew at k max", k[-1]*SIGMA*SKEW, "", '.2f')
for kk in (4, 8, 12):
    print(f"k={kk} 1/A: C3 phase {-4/3*C[3]*kk**3:.4f} rad, "
          f"C5 phase {4/15*C[5]*kk**5:.4f} rad")
show("Effective mean, quadrature", E[1], "A")
show("Effective minus true mean, quadrature", E[1] - R_MEAN, "A", '.5f')
show("Same, leading formula", mean_shift, "A", '.5f')
show("Effective C2", E[2], "A^2", '.5f')
show("Effective C3", E[3], "A^3", '.3e')
show("Weighted <k^4>/<k^2>", k2_eff, "1/A^2", '.2f')
print("Errors below are counted from the effective mean")
show("Small skew 0.05, origin fixed, formula", small_fixed, "A", '.6f')
show("Small skew 0.05, origin fixed, fit", fit_small[1]-c_small[1], "A", '.6f')
show("Small skew 0.05, origin free, formula", small_free, "A", '.6f')
show("Small skew 0.05, origin free, fit",
     fit_small_free[1] - c_small[1], "A", '.6f')
show("Film, origin fixed, C3 formula", pred_fixed, "A")
show("Film, origin fixed, exact phase projected", proj_fixed, "A")
show("Film, origin fixed, Gaussian fit", err_fixed, "A")
show("Film, origin free, C3 formula", pred_free, "A")
show("Film, origin free, exact phase projected", proj_free, "A")
show("Film, origin free, Gaussian fit", err_free, "A")
show("Energy shift, formula", pred_kappa*EV_A2, "eV", '.2f')
show("Energy shift, fit", gauss_free[3]*EV_A2, "eV", '.2f')
show("Film, origin fixed, k^1 instead of k^3 weight", err_k1, "A")
show("Reversed skewness, Gaussian fit", err_rev, "A")
show("Gaussian-fit distance, origin fixed", gauss[1], "A")
show("Total error from true mean, origin fixed", gauss[1] - R_MEAN, "A")
show("Total error from true mean, origin free", gauss_free[1] - R_MEAN, "A")
show("Fit with C3 free: distance", third[1], "A")
show("Fit with C3 free: C3", third[4], "A^3", '.3e')
show("Mean recovered after 1/r^2 and path correction", recovered, "A")
show("C3 and origin free: distance", third_free[1], "A")
show("Ordered film: standard deviation", SIGMA_ORDERED, "A", '.2f')
show("Ordered film: Gaussian-fit distance", ordered[1], "A")
show("Apparent lengthening on ordering", ordered[1] - gauss[1], "A")
show("  part from effective means", E_ord[1] - E[1], "A")
show("Cu-Cu shell leakage in Fourier-range fit", leak, "A", '.5f')
show("Mean-shift spread for path 5 to 12 A", mfp_spread, "A")
print("Distance error for noise of 2% of peak k^3 signal:")
print(f"  Gaussian {distance_error(jac_gauss):.4f} A, "
      f"with origin {distance_error(jac_free):.4f} A")
print(f"  with C3 {distance_error(jac_third):.4f} A, "
      f"with C3 and origin {distance_error(jac_third_free):.4f} A")
show("Shortest multiple-scattering half-path", d_o + d_cu/2, "A", '.3f')
print("all tests passed")
```

Running it gives:

```
True mean Cu-O distance: 1.8500 A
Standard deviation, disordered film: 0.0900 A
Skewness, disordered film: 0.50
Mean free path: 8.0 A
k range: 3 to 12 1/A, step 0.05 1/A
Scattering-phase slope: -0.8 A
Model O amplitude 1/(1+(k/q)^2) A, q: 4.0 1/A
Neighbours: 2 O at 1.850 A, 12 Cu at 3.021 A
C2 of density: 0.00810 A^2
C3 of density: 3.645e-04 A^3
C4 of density: 2.460e-05 A^4
C5 of density: 2.214e-06 A^5
Series parameter k*sigma*skew at k max: 0.54
k=4 1/A: C3 phase -0.0311 rad, C5 phase 0.0006 rad
k=8 1/A: C3 phase -0.2488 rad, C5 phase 0.0193 rad
k=12 1/A: C3 phase -0.8398 rad, C5 phase 0.1469 rad
Effective mean, quadrature: 1.8396 A
Effective minus true mean, quadrature: -0.01044 A
Same, leading formula: -0.01078 A
Effective C2: 0.00767 A^2
Effective C3: 3.381e-04 A^3
Weighted <k^4>/<k^2>: 63.13 1/A^2
Errors below are counted from the effective mean
Small skew 0.05, origin fixed, formula: -0.001399 A
Small skew 0.05, origin fixed, fit: -0.001398 A
Small skew 0.05, origin free, formula: -0.002246 A
Small skew 0.05, origin free, fit: -0.002244 A
Film, origin fixed, C3 formula: -0.0142 A
Film, origin fixed, exact phase projected: -0.0130 A
Film, origin fixed, Gaussian fit: -0.0130 A
Film, origin free, C3 formula: -0.0223 A
Film, origin free, exact phase projected: -0.0201 A
Film, origin free, Gaussian fit: -0.0200 A
Energy shift, formula: -1.86 eV
Energy shift, fit: -1.64 eV
Film, origin fixed, k^1 instead of k^3 weight: -0.0059 A
Reversed skewness, Gaussian fit: 0.0147 A
Gaussian-fit distance, origin fixed: 1.8266 A
Total error from true mean, origin fixed: -0.0234 A
Total error from true mean, origin free: -0.0304 A
Fit with C3 free: distance: 1.8389 A
Fit with C3 free: C3: 2.936e-04 A^3
Mean recovered after 1/r^2 and path correction: 1.8481 A
C3 and origin free: distance: 1.8380 A
Ordered film: standard deviation: 0.06 A
Ordered film: Gaussian-fit distance: 1.8452 A
Apparent lengthening on ordering: 0.0186 A
  part from effective means: 0.0056 A
Cu-Cu shell leakage in Fourier-range fit: 0.00043 A
Mean-shift spread for path 5 to 12 A: 0.0019 A
Distance error for noise of 2% of peak k^3 signal:
  Gaussian 0.0002 A, with origin 0.0003 A
  with C3 0.0004 A, with C3 and origin 0.0010 A
Shortest multiple-scattering half-path: 3.361 A
all tests passed
```
